Complex branch points and high-order cumulants of a one-channel conductor

**Question**

I am working on charge counting in a single conducting channel with transmission T. At zero temperature the cumulant generating function is

S(χ) = N ln[1 + T(e^χ − 1)],

where N is the number of attempts, and the cumulants are C_m = dᵐS/dχᵐ at χ = 0.

For T = 0.2 I differentiated repeatedly and divided by N. The first four values are 0.2, 0.16, 0.096 and 0.0064, so I expected the sequence to die out. Instead the fifth is −0.088, the eighth is +0.51, the tenth is −1.68 and the eleventh is −9.18. After the first four, which are all positive, the signs come in runs of two or three.

I suspect a singularity of the logarithm, but its argument is positive for every real χ, so I don't see where it could be. Where is it, and can it predict both the growth and the signs? Would the prediction survive in a real point contact?

**Answer**

The singularities are at complex χ. They control the cumulants because C_m/m! is a Taylor coefficient of S about χ = 0, and the nearest singularity in the complex plane sets the behaviour of high Taylor coefficients.

**Assumptions.** The channel is spin-resolved and non-interacting, T does not depend on energy, the temperature is zero and the counting time t is long. Bias V then supplies N = eVt/h independent attempts. Each transfers one electron with probability T, so its average of e^{nχ} is

g(χ) = 1 − T + T e^χ,

and S = N ln g. For non-integer N, this is the long-time rate formula. I take 0 < T < 1 and write c_m = C_m/N.

**Locating the singularities**

The logarithm is singular where g = 0:

e^χ = −(1 − T)/T.

Define L = ln[(1 − T)/T]. Since −1 = e^{i(2k+1)π} for every integer k,

χ_k = L + i(2k + 1)π.

At such a point g′ = T e^χ = −(1 − T), which is not zero. The zero is therefore simple, and

S = N ln(χ − χ_k) + regular terms.

These are logarithmic branch points. The nearest two are

L ± iπ = ρ e^{±iθ}, ρ = √(L² + π²), 0 < θ < π.

For T = 0.2, L = ln 4 = 1.386, so ρ = 3.434 and θ = 66.19°. The next pair, L ± 3πi, has modulus 9.526.

**From branch points to cumulants**

Differentiate S once, then divide numerator and denominator by T e^χ:

S′/N = T e^χ/(1 − T + T e^χ) = 1/(1 + e^{L−χ}) = 1/2 + (1/2) tanh(z/2), with z = χ − L.

To expand the tanh in poles, start from the product

cosh(z/2) = Π_{k≥0} [1 + z²/y_k²], y_k = (2k + 1)π.

Its logarithmic derivative is

(1/2) tanh(z/2) = Σ_{k≥0} 2z/(z² + y_k²) = Σ_{k≥0} [1/(z − iy_k) + 1/(z + iy_k)].

Hence, with conjugate poles added in pairs,

S′/N = 1/2 + Σ_k 1/(χ − χ_k).

Now differentiate m − 1 more times. Each pole gives (−1)^{m−1}(m − 1)!/(χ − χ_k)ᵐ. At χ = 0 the denominator is (−1)ᵐχ_kᵐ, so the two sign factors combine to −1. For m ≥ 2 the constant 1/2 has dropped out, and

C_m = −N (m − 1)! Σ_k χ_k^{−m}.

This is exact within the model. The nearest pair contributes ρ^{−m}(e^{−imθ} + e^{imθ}) = 2cos(mθ)/ρᵐ to the sum. Keeping only that pair gives

C_m ≈ −A_m cos(mθ), A_m = 2N (m − 1)!/ρᵐ.

The factorial comes from differentiating a logarithm, and the oscillation comes from the phase of its branch point.

For m = 1 the constant N/2 must be kept. Without it the pair formula gives −0.235 per attempt instead of the mean 0.2, which has the wrong sign.

**How good is one pair?**

Let ρ₁ = √(L² + 9π²) be the modulus of the second pair. The omitted terms, relative to A_m, are at most Σ_{k≥1} ρᵐ/(L² + y_k²)^{m/2}. I keep the k = 1 term and bound the others by an integral. The summand decreases with y and the y_k are 2π apart, so for m ≥ 3

Σ_{k≥2} (L² + y_k²)^{−m/2} ≤ (1/2π) ∫_{3π}^∞ (L² + y²)^{−m/2} dy.

Inside the integral y/(3π) ≥ 1. Inserting this factor makes the integral elementary:

(1/6π²) ∫_{3π}^∞ y (L² + y²)^{−m/2} dy = ρ₁^{2−m}/[6π²(m − 2)].

Therefore

|error|/A_m ≤ B_m = (ρ/ρ₁)ᵐ {1 + ρ₁²/[6π²(m − 2)]}.

The predicted sign is guaranteed whenever |cos(mθ)| > B_m. For T = 0.2 the ratio ρ/ρ₁ is 0.360, and B_m is below 1% from m = 5 onwards.

**Your numbers**

Take m = 10. The angle is 661.9°, equivalent to −58.1°, with cosine 0.528. The envelope per attempt is

A₁₀/N = 2 × 9!/3.434¹⁰ ≈ 3.18,

so c₁₀ ≈ −3.18 × 0.528 = −1.68, in agreement with the direct derivative.

The small fourth cumulant was not the start of a decay. At m = 4 the angle is 264.8°, close to a zero of the cosine. The pair formula gives 0.0079 and the exact value is 0.0064. That error is 23% of c₄ but only 1.7% of the envelope, which is why the envelope is the right yardstick.

The growth follows from

A_{m+1}/A_m = m/ρ.

The envelope falls while m < 3.43 and rises from m = 4 onwards.

For the signs, each order advances the angle by θ < π, while the zeros of the cosine are π apart. A step can therefore cross at most one zero, and the mean number of sign changes per order is θ/π = 0.368. One run lasts 2.72 orders on average, hence your runs of two and three. The opening run of four includes m = 1, where the pair formula alone does not apply; from m = 2 it has length three. Between orders 2 and 100 the exact cumulants change sign 36 times, against 36.04 from this mean law. The pair formula has the correct sign at every one of those orders.

Factorial growth does not mean heavy tails. For integer N the count lies between 0 and N. With N = 12,090, as in the device below, C₂₀ is about 2.5 × 10¹⁰, but C₂ = 0.16N ≈ 1930 and C₂₀/C₂¹⁰ is only about 3 × 10⁻²³. On the scale of its own width the distribution remains close to Gaussian near its centre.

**Other transmissions**

At T = 1/2, L = 0 and S′ − N/2 is odd in χ. All odd cumulants above the first therefore vanish. For even m, χ_kᵐ = (−1)^{m/2} y_kᵐ, so

C_m = 2N (m − 1)! (−1)^{m/2+1} Σ_{k≥0} y_k^{−m},

and the signs alternate. For m = 2 the sum is (1/π²)(π²/8) = 1/8, which returns the familiar C₂ = N/4.

Replacing T by 1 − T changes L to −L, and the set of branch points becomes its own negative. Hence C_m is multiplied by (−1)ᵐ for m ≥ 2.

As T → 0, L grows like ln(1/T) and the branch points recede. At fixed χ, S tends to the Poisson form NT(e^χ − 1), which has no singularity at finite χ. When L is much larger than π,

ln(ρ₁/ρ) = (1/2) ln[1 + 8π²/(L² + π²)] ≈ 4π²/L²,

so one pair suffices only for m well above L²/(4π²). At T = 0.01 the bound falls below 1% at m = 8, instead of m = 5 for T = 0.2. At T = 1, S = Nχ: there is no noise and no branch point.

**Reading the transmission back**

Let a_m = C_m/(m − 1)!. In the pair approximation a_m is proportional to cos(mθ)/ρᵐ. The identity cos[(m+1)θ] + cos[(m−1)θ] = 2cosθ cos(mθ) then gives

a_{m+1} = p a_m − q a_{m−1}, p = 2cosθ/ρ, q = 1/ρ².

Two such equations, containing four consecutive cumulants, determine p and q. Then ρ = 1/√q, cosθ = pρ/2 and T = 1/(1 + e^{ρcosθ}). The exact cumulants 9 to 12 return T = 0.200006. The common factor N cancels, so it need not be known. This accuracy belongs to the ideal model: for the point contact below, with temperature and energy dependence included, the same four orders return 0.1998 at 10 mK, 0.192 at 50 mK and 0.168 at 100 mK.

**What temperature changes**

At temperature Θ let v = eV/(k_BΘ), and let x be the energy from the middle of the bias window in units of k_BΘ. The lead occupations are f_L = 1/(1 + e^{x−v/2}) and f_R = 1/(1 + e^{x+v/2}). A net transfer needs one side filled and the other empty, so

S = (k_BΘt/h) ∫ dx ln[1 + T f_L(1 − f_R)(e^χ − 1) + T f_R(1 − f_L)(e^{−χ} − 1)].

Put everything over the common denominator (1 + e^{x−v/2})(1 + e^{x+v/2}). The numerator becomes

1 + 2e^x cosh w + e^{2x} = (1 + e^{x+w})(1 + e^{x−w}),

cosh w = T cosh(v/2 + χ) + (1 − T) cosh(v/2).

The w-derivative of the integral is the area between two step functions displaced by 2w, which is 2w. The integral vanishes at w = v/2, so it equals w² − v²/4. Since N = v k_BΘt/h,

S/N = (w² − v²/4)/v.

For large v, away from the branch points, e^w ≈ e^{v/2}g, so w ≈ v/2 + ln g and

S/N ≈ ln g + (ln g)²/v.

The squared logarithm affects high orders more strongly. Near χ₀ = L + iπ write ln g = ln(1 − χ/χ₀) + r(χ), where r is regular at χ₀ and r(χ₀) = ln[(1 − T)χ₀] = ln[(1 − T)ρ] + iθ. The m-th Taylor coefficient of ln²(1 − χ/χ₀) is 2H_{m−1}/(mχ₀ᵐ), with H_n = 1 + 1/2 + … + 1/n. The cross term 2r ln(1 − χ/χ₀) contributes −2r(χ₀)/(mχ₀ᵐ) at leading order in 1/m. Adding the conjugate point,

(thermal shift)/A_m ≈ (2/v){[H_{m−1} − ln((1 − T)ρ)] cos(mθ) − θ sin(mθ)},

with θ in radians. The shift oscillates, and within this large-v estimate its amplitude grows only logarithmically with m. The estimate follows the full formula closely up to m ≈ 100 for v ≈ 58 and v ≈ 12, but at v ≈ 6 it fails at high order, giving 137% of the envelope at m = 98 against a full value of 103%.

**A point contact**

Consider a gate-defined quantum point contact in a cold two-dimensional electron gas, with one spin-resolved channel. Favourable but realistic values are a bias of 50 µV, an electron temperature of 10 mK (towards the cold end) and a barrier curvature energy ħω of 2 meV. Treating the channel as spin-resolved also requires a spin splitting well above ħω/2π ≈ 0.32 meV. About 1 meV leaves the other spin with T ≈ 0.011 and keeps its contribution at or below about 12% of the envelope from m = 2 to m = 20, the largest value falling at m = 4. With an effective g-factor of 10 this takes about 2 T, but with the bare |g| ≈ 0.44 of GaAs it would take about 40 T. The spin-resolved case therefore calls for a material with a large g-factor; in GaAs the unsplit case at zero field is the practical one. At a splitting of only 0.25 meV the other spin still has T ≈ 0.10, adds about three quarters of the envelope at m = 3 and a third at m = 10, and flips the signs at m = 7 and 15. With no splitting the two spins are identical in this non-interacting model, and every cumulant simply doubles, so the signs and the relative shifts below are unchanged. With t = 1 µs, N ≈ 12,090 and v ≈ 58. The full thermal formula shifts the cumulant by 7.1% of the envelope at m = 10, 8.8% at m = 16 and 0.03% at m = 20. The estimate above gives 8.9% at m = 16 and −0.3% at m = 20, where its two terms nearly cancel. The small last value is thus an accident of phase, not a return to ideal behaviour.

The transmission of a real contact also varies with energy. For a parabolic barrier centred at E₀,

T(E) = 1/{1 + exp[−2π(E − E₀)/ħω]},

so L = −2π(E − E₀)/ħω is linear in energy. The bias window spans ΔL = 2πeV/ħω = 0.157, and T runs from 0.188 to 0.213 when the window is centred on T = 0.2. Averaging χ₀^{−m} over this range, to second order in ΔL, adds m(m + 1)ΔL²/(24χ₀^{m+2}), so

(energy shift)/A_m ≈ −[m(m + 1)ΔL²/(24ρ²)] cos[(m + 2)θ].

At m = 20 this gives −3.5%, as does the full average. The expansion parameter is mΔL/(2ρ), which reaches one near m = 44. Even there the second-order formula is within about 0.5% of the envelope, but at m = 88 it is off by about 12%.

For these parameters, then, temperature and energy dependence together change the ideal pattern by at most about 10% of the envelope from m = 2 to m = 20, and no sign flips, although at m = 15 the margin shrinks from 5% to 1.5% of the envelope. With a 1 meV splitting the residual spin adds to this, and the total change reaches about 17% at m = 4, still without a flip. This depends on the low temperature, because at fixed bias the thermal shift grows roughly in proportion to Θ. In the same contact at 50 mK the largest shift up to m = 20 is about 44% of the envelope and two signs flip; at 100 mK it is about 86% and five signs flip. While the shifts are small, the signs most at risk are those where the cosine is nearly zero; at 100 mK even the sign at m = 13, where |cos(mθ)| = 0.77, flips. Interactions are left out. So are the ends of the counting window, for which ln(N)/N ≈ 8 × 10⁻⁴ is a rough scale and not a calculated correction to a high cumulant. The mean rate, 0.2 × 12,090 ≈ 2400 electrons per microsecond, would also make direct electron-by-electron counting very demanding. These high cumulants are predictions of the model, not measured values.

The numerical output below lists the ideal cumulants and signs, and the 10 mK shifts at selected orders.

Calculated quantities

```
transmission T = 0.200
bias = 50.0 uV, counting time = 1.0 us
attempts N = 12089.9
nearest branch points: 1.38629 +/- i 3.14159
rho = 3.43386, theta = 66.190 deg
next pair: modulus = 9.52619, ratio = 0.36047
zeros of g within 0.98 rho: 0, within 1.02 rho: 2
m | exact c_m | nearest pair | |error|/envelope
 1 | 2.000000e-01 | -2.351362e-01 | 7.47e-01
 2 | 1.600000e-01 | 1.143259e-01 | 2.69e-01
 3 | 9.600000e-02 | 9.364691e-02 | 2.38e-02
 4 | 6.400000e-03 | 7.885209e-03 | 1.72e-02
 5 | -8.832000e-02 | -8.788707e-02 | 4.31e-03
 6 | -1.164800e-01 | -1.167016e-01 | 1.51e-03
 7 | 5.913600e-02 | 5.895968e-02 | 6.89e-04
 8 | 5.126656e-01 | 5.127260e-01 | 1.16e-04
 9 | 6.843494e-01 | 6.844712e-01 | 1.00e-04
10 | -1.682266e+00 | -1.682280e+00 | 4.24e-06
11 | -9.179867e+00 | -9.179991e+00 | 1.34e-05
12 | -8.050321e+00 | -8.050346e+00 | 8.64e-07
16 | -6.535023e+03 | -6.535024e+03 | 5.63e-08
20 | 2.068003e+06 | 2.068003e+06 | 1.34e-09
total cumulant C_20 = 2.5002e+10
signs of exact c_m, m=1..24:  ++++--+++---++---+++---+
signs of nearest pair, same:  -+++--+++---++---+++---+
orders up to 100 with wrong predicted sign: [1]
sign changes from m=2 to 100: 36, mean law: 36.04
from c_9..c_12: rho = 3.433686, theta = 66.1889 deg, T = 0.200006
T | rho | theta (deg) | first m with error bound below 1% of envelope
0.01 | 5.5664 | 34.36 | 8
0.05 | 4.3057 | 46.86 | 6
0.20 | 3.4339 | 66.19 | 5
0.50 | 3.1416 | 90.00 | 5
0.90 | 3.8337 | 124.97 | 6
electron temperature = 10.0 mK, eV/kT = 58.02
barrier curvature energy = 2.0 meV, spread of L = 0.1571
transmission across bias window: 0.1877 to 0.2129
m | thermal shift | energy-dependence shift (% of envelope)
 2 | +0.813 | +0.004
 3 | +3.350 | -0.092
 6 | +0.036 | +0.360
10 | +7.110 | -0.256
16 | +8.848 | +0.875
20 | +0.025 | -3.476
rough counting-window end effect ln(N)/N = 7.78e-04
```
